# Imprint from interface screening: voltage shift and logarithmic growth

**Claim.** Charge trapped between a passive layer and a ferroelectric film displaces the hysteresis loop along the voltage axis by the trapped charge divided by the layer capacitance. If the charge arrives by field-driven hopping through the layer, the shift first grows linearly in time, then logarithmically, and ends at a ceiling set by the polarization.

## 1. Premises and conventions

Geometry, with all charges and capacitances per unit area:

- The $x$ axis runs from electrode A to electrode B. Next to A lies a passive layer (thickness $d_i$, permittivity $\varepsilon_i$), then the ferroelectric (thickness $d_f$).
- Fields $E_i$, $E_f$ and polarization $P$ count positive along $+x$. The voltage $V$ is the potential of A minus that of B.
- The electrodes are ideal metals of the same kind, and there is no built-in voltage.
- $C_i=\varepsilon_i/d_i$. The film has a linear background permittivity $\varepsilon_f$, and $C_f=\varepsilon_f/d_f$.
- A sheet charge $\sigma$ sits at the boundary between layer and film. The film and its contact to B carry no other free charge.

Operation:

- **Bake:** A and B are shorted. The film is poled to $+P$ with $P>0$, and this switchable part stays constant. At $t=0$, $\sigma=0$.
- **Loop measurement:** the sweep is fast enough that $\sigma$ stays constant, and wide enough that the film runs through its full major branches. $C_i$ is the same as in the bake.

## 2. Static shift

**Step 1: Gauss's law at the boundary.** The displacement jumps by the free sheet charge:

$$D_f-\varepsilon_iE_i=\sigma. \tag{1}$$

**Step 2: voltage sum.**

$$V=E_id_i+E_fd_f. \tag{2}$$

**Step 3: eliminate $E_i$.** From (1), $E_id_i=(D_f-\sigma)/C_i$, so

$$V=E_fd_f+\frac{D_f}{C_i}-\frac{\sigma}{C_i}. \tag{3}$$

**Step 4: compare loops.** The film fixes which pairs $(E_f,D_f)$ form its two branches. By (3), each pair is reached at a voltage that differs from the $\sigma=0$ case by the same amount:

$$\boxed{\Delta V=-\frac{\sigma}{C_i}} \tag{4}$$

The whole loop is translated. In particular, let $D_f=0$ be crossed at $E_f=\pm E_c$. The coercive voltages are then

$$V_\pm=\pm E_cd_f-\frac{\sigma}{C_i},\qquad \frac{V_++V_-}{2}=-\frac{\sigma}{C_i}.$$

**Step 5: what the circuit records.** The charge on A is $\varepsilon_iE_i=D_f-\sigma$. With $\sigma$ constant, the current density is $dD_f/dt$. Integrating it gives $D_f$ up to an additive constant, which does not affect the horizontal shift.

**Thickness.** At given $\sigma$, (4) does not contain $d_f$.

**Sign.** The polarization $+P$ leaves bound charge $-P$ at the boundary. Screening charge has $\sigma>0$, so $\Delta V<0$. A more negative voltage is then needed to switch away from the baked state: the loop shifts so as to favour that state.

## 3. Layer field during the bake

Put $V=0$ and $D_f=P+\varepsilon_fE_f$ into (1) and (2). From (2), $E_f=-E_id_i/d_f$. Insert this in (1):

$$P-\frac{\varepsilon_fd_i}{d_f}E_i-\varepsilon_iE_i=\sigma.$$

Since $\varepsilon_i+\varepsilon_fd_i/d_f=d_i(C_i+C_f)$,

$$E_i=\frac{P-\sigma}{d_i(C_i+C_f)},\qquad E_f=-\frac{P-\sigma}{d_f(C_i+C_f)}. \tag{5}$$

- The layer field drives positive charge towards the boundary, or electrons away from it. Either way $\sigma$ grows.
- Growing $\sigma$ lowers the field that feeds it. The field vanishes at $\sigma=P$.
- $E_f$ opposes $P$ and is largest in magnitude at $t=0$. Keeping the poled state requires $|E_f|<E_c$ there.

## 4. Injection law

**Premises.** Carriers of charge magnitude $q$ (the elementary charge) hop between planes a distance $a$ apart in the passive layer.

- Each plane holds the same constant number $n$ of carriers per area, neutralized by a fixed background.
- The barrier $W$ lies midway between planes and exceeds $qaE_i/2$. The attempt rate is $\nu$.
- Charge that crosses the layer stops at the boundary, which has enough traps to hold a charge $P$.

**Step 1: hopping rates.** Up to the barrier top, the field does work $qaE_i/2$ on a carrier hopping in its favoured direction, and the opposite work on one hopping back. The rates are

$$r_\pm=\nu\,e^{-W/kT}\,e^{\pm qaE_i/2kT}.$$

**Step 2: net current density.** With $J_s=qn\nu e^{-W/kT}$ and $E_0=2kT/(qa)$,

$$J=qn(r_+-r_-)=2J_s\sinh\frac{E_i}{E_0}.$$

**Step 3: charge conservation.** No charge enters the film, so $d\sigma/dt=J$. With (5),

$$\frac{d\sigma}{dt}=2J_s\sinh\frac{P-\sigma}{\sigma_0},\qquad \sigma_0=E_0d_i(C_i+C_f). \tag{6}$$

The backward hops make the rate vanish at $\sigma=P$. A purely exponential rate would remain positive there and give no ceiling.

## 5. Logarithmic growth

**Step 1: drop the backward hops.** Set $u=(P-\sigma)/\sigma_0$. Then

$$2\sinh u=e^{u}\left(1-e^{-2u}\right).$$

For $e^{-2u}\ll1$, (6) becomes

$$\frac{d\sigma}{dt}=J_0e^{-\sigma/\sigma_0},\qquad J_0=J_se^{P/\sigma_0}. \tag{7}$$

**Step 2: separate and integrate from $\sigma=0$.**

$$\int_0^\sigma e^{\sigma'/\sigma_0}d\sigma'=J_0t
\quad\Rightarrow\quad
\sigma_0\left(e^{\sigma/\sigma_0}-1\right)=J_0t.$$

**Step 3: solve for $\sigma$ and use (4).** With $t_0=\sigma_0/J_0$,

$$\boxed{|\Delta V|=\frac{\sigma_0}{C_i}\ln\left(1+\frac{t}{t_0}\right)} \tag{8}$$

**Step 4: read off the regimes.**

- $t\ll t_0$: $|\Delta V|\approx J_0t/C_i$, linear in time.
- $t\gg t_0$: each decade of time adds $(\sigma_0/C_i)\ln10$.

**Step 5: write out the prefactor.** From (6) and $E_0=2kT/(qa)$,

$$\frac{\sigma_0}{C_i}=\frac{2kT}{q}\,\frac{d_i}{a}\left(1+\frac{C_f}{C_i}\right). \tag{9}$$

The film thickness enters the growth through $C_f/C_i=\varepsilon_fd_i/(\varepsilon_id_f)$. This ratio tends to zero for a thick film, and the slope then becomes independent of $d_f$.

**Step 6: bound the error.** Let $t_{\log}(\sigma)$ be the time at which (7) reaches a value $\sigma<P$, and $t(\sigma)$ the time at which (6) does. At each $\sigma'\le\sigma$ the rate in (6) is that in (7) times a factor below 1 but no smaller than $1-e^{-2u}$, with $u$ taken at $\sigma$. Integrating the inverse rates gives

$$\left(1-e^{-2u}\right)t(\sigma)\le t_{\log}(\sigma)\le t(\sigma). \tag{10}$$

The logarithm therefore runs ahead of the full solution, by a time fraction of at most $e^{-2u}$.

## 6. Saturation

**Step 1: equation for $u$.** From (6),

$$\frac{du}{dt}=-\frac{\sinh u}{\tau},\qquad \tau=\frac{\sigma_0}{2J_s}.$$

**Step 2: integrate.** Since

$$\frac{d}{du}\ln\tanh\frac u2=\frac{1}{2\sinh(u/2)\cosh(u/2)}=\frac1{\sinh u},$$

and $u=P/\sigma_0$ at $t=0$,

$$\tanh\frac u2=\tanh\frac{P}{2\sigma_0}\,e^{-t/\tau}.$$

**Step 3: return to the shift.**

$$\boxed{|\Delta V|=\frac{1}{C_i}\left[P-2\sigma_0\,\mathrm{artanh}\left(\tanh\frac{P}{2\sigma_0}\,e^{-t/\tau}\right)\right]} \tag{11}$$

**Step 4: ceiling.** For $t\to\infty$ the artanh vanishes, so $\sigma\to P$ and $|\Delta V|\to P/C_i$. This ceiling does not contain $d_f$.

**Step 5: end of the logarithm.** Setting $\sigma=P$ in the result of (7) gives the time at which the logarithm meets the ceiling:

$$t_P=t_0\left(e^{P/\sigma_0}-1\right)=2\tau\left(1-e^{-P/\sigma_0}\right). \tag{12}$$

The logarithmic window is $t_0\ll t\ll2\tau$. Its width is $2\tau/t_0=e^{P/\sigma_0}$, so it requires $P\gg\sigma_0$.

## 7. Numerical illustration: PZT on Pt, baked in a poled state

Take a model capacitor with a PZT film between Pt electrodes, baked shorted at 125 °C, so $T$ = 398.15 K. The following parameters are assumed:

| Quantity | Assumed value |
|---|---|
| Passive layer thickness $d_i$ | 2 nm |
| Relative permittivity of the layer | 60 |
| Film thickness $d_f$ | 200 nm |
| Relative background permittivity of the film | 200 |
| Polarization $P$ | 0.3 C/m² |
| Coercive field $E_c$, in bake and measurement | 8 × 10⁶ V/m |
| Hop distance $a$ | 1 nm |
| Hopping current scale $J_s$ at the bake temperature | 5 × 10⁻⁸ A/m² |

**Capacitances.** $C_i$ = 0.266 F/m² and $C_f/C_i$ = 0.0333.

**Poled state.** By (5), the initial field in the film has magnitude 5.46 × 10⁶ V/m. This is below $E_c$, as section 3 requires. That $P$ stays constant during the bake is a premise of the model.

**Charge scale.** $\sigma_0$ = 0.0377 C/m², hence $P/\sigma_0$ = 7.96.

**Times.** $t_0$ = 262 s, $\tau$ = 105 h and $t_P$ = 209 h.

**Slope.** By (9), each decade in the logarithmic window adds 0.327 V. Doubling $d_f$ at otherwise equal parameters changes this to 0.321 V.

| Bake time (h) | $\lvert\Delta V\rvert$ from (8) (V) | $\lvert\Delta V\rvert$ from (11) (V) |
|---|---|---|
| 1 | 0.382 | 0.382 |
| 10 | 0.699 | 0.699 |
| 100 | 1.025 | 1.015 |
| 1000 | 1.351 | 1.129 |

The ceiling is $P/C_i$ = 1.129 V. At the longest time the logarithm exceeds it, while (11) has settled at it. At 10 h, the time-fraction bound $e^{-2u}$ of (10) is 0.0023.

**Result.** After 10 h the model loop is shifted by −0.699 V. Its coercive voltages move from ±1.60 V to 0.901 V and −2.30 V.